# LEED intensities by layer doubling and the imaginary inner potential: a program that tests the result

```python
# LEED from muffin-tin t_l, Kambe (Ewald) lattice sums D_L, layer matrices and layer doubling.
# Claims tested: the chain reproduces the Schroedinger solution; an imaginary inner potential Vi>0
# removes unit-modulus Bloch factors lam, so doubling converges like |lam_max|^(2N); R(E+iVi) is analytic;
# weak Bragg peak FWHM = 2Vi asin(sinh x)/x (/cos^2 theta at fixed angle); two-beam width for gap 2|U_G|.
# Units eV, Angstrom. C=hbar^2/2m, E2=e^2 (Gaussian). Ein = E+V0+iVi, k2=Ein/C, t_l=(exp(2i delta)-1)/2.
# fcc(001): square cell a, stacking vector a3, spacing d, z into the crystal. Slab=(T++,R-+,R+-,T--).
import numpy as np
from math import factorial as F, sqrt, pi
from functools import lru_cache
from scipy import constants as sc, sparse
from scipy.special import erfc, spherical_jn as sj, spherical_yn as sy, jv
from scipy.linalg import eig, ordqz
from scipy.interpolate import CubicSpline
from scipy.integrate import quad
solve = np.linalg.solve
C = sc.hbar**2/(2*sc.m_e)/sc.e*1e20
E2 = sc.alpha*sc.hbar*sc.c/sc.e*1e10
a = 2.5; A = a*a; d = a/sqrt(2); RM = 1.25; g0 = 2*pi/a; a3 = np.array([a/2, a/2, d])
Z, V0, VI, EX = 10.0, 10.0, 4.0, 70.0

def grid(r2):
    n = int(sqrt(r2))+1; i, j = np.meshgrid(np.arange(-n, n+1), np.arange(-n, n+1))
    p = np.stack([i.ravel(), j.ravel()], 1); s = (p**2).sum(1)
    p = p[s <= r2]; return p[np.argsort((p**2).sum(1), kind='stable')]
NG = grid(110); RL = grid(20)[1:]*a; RA = np.hypot(*RL.T)
uq, wq = np.polynomial.legendre.leggauss(40); uq = (uq+1)/2; wq = wq/2

def ylm(v, nrm, lm):
    x = v[:, 2]/nrm; p = (v[:, 0]+1j*v[:, 1])/nrm; q = (v[:, 0]-1j*v[:, 1])/nrm
    Y = np.zeros(((lm+1)**2, len(v)), complex); pm = 1+0*p; qm = 1+0*p; df = 1.0
    for m in range(lm+1):
        if m: pm = pm*p; qm = qm*q; df *= 2*m-1
        Q0 = 0*x; Q1 = df+0*x
        for l in range(m, lm+1):
            if l > m: Q0, Q1 = Q1, ((2*l-1)*x*Q1-(l+m-1)*Q0)/(l-m)
            NQ = sqrt((2*l+1)/(4*pi)*(F(l-m)/F(l+m)))*Q1
            Y[l*l+l+m] = (-1)**m*NQ*pm; Y[l*l+l-m] = NQ*qm
    return Y

def lmlist(lm):
    return (np.array([l for l in range(lm+1) for m in range(-l, l+1)]),
            np.array([m for l in range(lm+1) for m in range(-l, l+1)]))

@lru_cache(None)
def tables(lm):
    L2 = 2*lm; n = (lm+1)**2; ns = lm+1; l2, m2 = lmlist(L2)
    x, w = np.polynomial.legendre.leggauss(2*lm+2)
    Th = ylm(np.stack([np.sqrt(1-x*x), 0*x, x], 1), 1.0, L2).real
    Gt = ((Th[:n, None]*Th[None, :n]*w).reshape(n*n, -1)@Th.T).reshape(n, n, -1)
    l, lp, lq = l2[:n, None, None], l2[None, :n, None], l2[None, None]
    ok = (m2[None, None] == m2[None, :n, None]-m2[:n, None, None]) & ((l+lp+lq) % 2 == 0) \
        & (lq <= l+lp) & (lq >= abs(l-lp))
    Gt = sparse.csr_matrix((8*pi*pi*Gt*ok*(1-2*(((l+lq-lp)//2) % 2))).reshape(n*n, -1))
    r, c, v = [], [], []
    for L, (ll, m) in enumerate(zip(l2.tolist(), m2.tolist())):
        am = abs(m)
        if (ll-am) % 2: continue
        N = sqrt((2*ll+1)/(4*pi)*(F(ll-am)/F(ll+am)))*((-1)**m if m > 0 else 1)*1j**am*F(ll+am)
        for k in range((ll-am)//2+1):
            s = (ll-am)//2-k; r.append(L); c.append(((m+L2)*ns+s)*ns+k)
            v.append(N*(-1)**k/(2.0**(2*s+am)*F(s)*F(s+am)*F(k)))
    W = sparse.csr_matrix((v, (r, c)), shape=(len(l2), (2*L2+1)*ns*ns))
    YR = ylm(np.column_stack([-RL, 0*RA]), RA, L2)
    return l2, m2, Gt, W, YR

def tmat(V, Ein, lm=8, n=1000):
    k2 = np.asarray(Ein, complex)[:, None]/C; l = np.arange(lm+1)[None]
    x = np.linspace(np.log(1e-4), np.log(RM), 2*n+1); r = np.exp(x); h = 2*(x[1]-x[0])
    ru = r*r*V(r)/C; r2 = r*r; lam = (l+.5)**2
    w = 1+0*k2*l; p = w*(l+.5+ru[0]/(2*(l+1))); q2 = lam+ru[0]-r2[0]*k2
    for i in range(n):
        q0 = q2; q1 = lam+ru[2*i+1]-r2[2*i+1]*k2; q2 = lam+ru[2*i+2]-r2[2*i+2]*k2
        b1 = q0*w; a2 = p+h/2*b1; b2 = q1*(w+h/2*p); a3_ = p+h/2*b2; b3 = q1*(w+h/2*a2)
        a4 = p+h*b3; b4 = q2*(w+h*a3_)
        w, p = w+h/6*(p+2*a2+2*a3_+a4), p+h/6*(b1+2*b2+2*b3+b4)
    return match(p/w-.5, np.sqrt(k2)*RM, l)

def match(g, z, l):
    j, dj = sj(l, z), sj(l, z, True); hh, dh = j+1j*sy(l, z), dj+1j*sy(l, z, True)
    return -(z*dj-g*j)/(z*dh-g*hh)

class Layer:
    def __init__(s, kp, lm, cut):
        s.kp = np.array(kp, float); s.lm = lm; s.l2, s.m2, s.Gt, s.W, s.YR = tables(lm)
        q = s.kp+g0*NG; s.Q2 = (q**2).sum(1); qp = q[:, 0]+1j*q[:, 1]
        pw = np.vstack([1+0*qp]+[qp]*(2*lm)).cumprod(0); pw = np.vstack([pw[:0:-1].conj(), pw])
        s.P = (pw[:, None]*np.vstack([1+0*s.Q2]+[s.Q2]*lm).cumprod(0)[None]).reshape(-1, len(q))
        sel = s.Q2 <= cut*g0*g0+1e-9; s.q = q[sel]; s.q2 = s.Q2[sel]; s.nb = NG[sel]; s.n = len(s.q)
        s.ph = np.exp(1j*RL@s.kp)
    def kambe(s, k2):
        k = np.sqrt(k2); eta = max(sqrt(pi)/a, abs(k)/4); G = -1j*np.sqrt(k2-s.Q2)
        ex = np.exp(-G*G/(4*eta*eta)); J = [sqrt(pi)/G*erfc(G/(2*eta))]
        for n in range(1, s.lm+1): J.append((eta**(2*n-1)*ex-G*G/2*J[-1])/(2*n-1))
        D = (s.W@(s.P@np.array(J).T).ravel())*(-1/k)**s.l2*2*sqrt(pi)/(1j*k*A)
        xi = eta+(8/RA)[:, None]*uq
        b = (8/RA)[:, None]*wq*np.exp(-(RA[:, None]*xi)**2+k2/(4*xi*xi)); rad = []
        for l in range(2*s.lm+1): rad.append((2*RA/k)**l*b.sum(1)); b = b*xi*xi
        c = 2/(1j*k*sqrt(pi)); D = D+c*(s.YR*np.array(rad)[s.l2])@s.ph
        G0 = -1j*k
        D[0] -= c*(eta*np.exp(k2/(4*eta*eta))-G0*sqrt(pi)/2*erfc(G0/(2*eta)))/sqrt(4*pi)
        return D
    def waves(s, k2):
        k = np.sqrt(k2); s.kz = np.sqrt(k2-s.q2); n = (s.lm+1)**2; l, m = s.l2[:n], s.m2[:n]
        s.Kp = np.column_stack([s.q, s.kz]); s.Km = np.column_stack([s.q, -s.kz])
        Y = ylm(np.vstack([s.Kp, s.Km]), k, s.lm)
        out = (2*pi/(A*k*np.tile(s.kz, 2)))[:, None]*(((-1j)**l)[:, None]*Y).T
        return out, (4*pi*1j**l*(-1.0)**m)[:, None]*Y[l*l+l-m]
    def M(s, Ein, t):
        k2 = complex(Ein)/C; out, inc = s.waves(k2); n = len(inc); tt = t[s.l2[:n]][:, None]
        return out@solve(np.eye(n)-tt*(s.Gt@s.kambe(k2)).reshape(n, n), tt*inc)
    def slab(s, Ein, t):
        M = s.M(Ein, t); n = s.n
        P = np.concatenate([np.exp(.5j*s.Kp@a3), np.exp(-.5j*s.Km@a3)])
        S = P[:, None]*(M+np.eye(2*n))*P[None]
        return S[:n, :n], S[n:, :n], S[:n, n:], S[n:, n:]

def combine(u, v):
    I = np.eye(len(u[0])); X = solve(I-u[2]@v[1], u[0]); Y = solve(I-v[1]@u[2], v[3])
    inc = u[3]@(v[1]@X)
    return (v[0]@X, u[1]+inc, v[2]+v[0]@(u[2]@Y), u[3]@Y), inc
def semi(s, tol=1e-3):
    for i in range(30):
        s = combine(s, s)[0]
        if abs(s[0]).max() < tol: return s[1]
    raise RuntimeError('doubling did not converge')
def pencil(s):
    I = np.eye(len(s[0])); return np.block([[s[0], 0*I], [-s[1], I]]), np.block([[I, -s[2]], [0*I, s[3]]])
def bloch(s):
    with np.errstate(all='ignore'): w, v = eig(*pencil(s))
    return np.where(np.isfinite(w), w, 1e200), v
def direct(k2, kp, shift, L, Rc):
    R = grid((Rc/a)**2)*a; v = shift-np.column_stack([R, 0*R[:, 0]]); r = np.sqrt((v**2).sum(1))
    R, v, r = R[r > 1e-9], v[r > 1e-9], r[r > 1e-9]; z = np.sqrt(k2)*r
    h = [-1j*np.exp(1j*z)/z, -np.exp(1j*z)*(z+1j)/z**2]
    for l in range(1, L): h.append((2*l+1)/z*h[l]-h[l-1])
    return (ylm(v, r, L)*np.array(h)[lmlist(L)[0]])@np.exp(1j*R@np.array(kp))
def peaks(E, I):
    x = np.linspace(E[0], E[-1], 8001); y = CubicSpline(E, I)(x); out = []
    for i in np.where((y[1:-1] > y[:-2]) & (y[1:-1] >= y[2:]))[0]+1:
        lo = np.where(y[:i] < y[i]/2)[0]; hi = np.where(y[i:] < y[i]/2)[0]
        if len(lo) and len(hi) and y[lo[-1]:i+hi[0]].max() <= y[i]:
            out.append((y[i], x[i], x[i+hi[0]]-x[lo[-1]]))
    return sorted(out, reverse=True)
Vat = lambda z: (lambda r: -z*E2*(1-r/RM)**2/r)

print(f"hbar^2/2m = {C:.5f} eV A^2, e^2 = {E2:.5f} eV A")
print(f"Z = {Z:g}, R = {RM} A, a = {a} A, d = {d:.4f} A, V0 = {V0:g} eV, Vi = {VI:g} eV")
# radial solver against the square well at complex energy
Es = 80+4j; ts = tmat(lambda r: -30+0*r, [Es])[0]; l = np.arange(9)
k = np.sqrt(Es/C); K = np.sqrt((Es+30)/C); ct = K/np.tan(K*RM)
e1 = max(abs(ts-match(K*RM*sj(l, K*RM, True)/sj(l, K*RM), k*RM, l)).max(),
         abs(ts[0]-(np.exp(-2j*k*RM)*(ct+1j*k)/(ct-1j*k)-1)/2)); assert e1 < 1e-5
print(f"square-well t_l, max error = {e1:.1e}")
# Kambe sums against direct sums
kob = (0.4, 0.9); cc = Layer(kob, 8, 30); k2 = (80+10j)/C
Dk = cc.kambe(k2); e2 = (abs(Dk-direct(k2, kob, np.zeros(3), 16, 90))/(1+abs(Dk))).max(); assert e2 < 1e-8
print(f"Kambe vs direct sum, l<=16, Ein = 80+10i eV: {e2:.1e}")
nrm = Layer((0, 0), 7, 16); r = np.hypot(*(grid(52.5**2)[1:]*a).T); rat = []
for vi in (0, VI):
    k2 = complex(80, vi)/C; z = np.sqrt(k2)*r
    er = abs(np.cumsum(-1j*np.exp(1j*z)/z)/sqrt(4*pi)-nrm.kambe(k2)[0])
    rat.append(er[(r > 120) & (r < 130)].max()/er[(r > 60) & (r < 70)].max())
pr = np.exp(-60*np.sqrt(k2).imag); assert rat[0] > 0.3 and 1/3 < rat[1]/pr < 3
print(f"direct D00 error ratio 120A/60A: Vi=0 {rat[0]:.2f}, Vi=4 {rat[1]:.2e}, exp(-60 Im k) {pr:.2e}")
# layer matrix against coupled-beam Numerov solution, V=-30(1-r^2/R^2)^2 eV
Ec = 60+4j; M = cc.M(Ec, tmat(lambda r: -30*(1-r*r/RM**2)**2, [Ec])[0]); n = cc.n; kz = cc.kz
N = 160; h = 2*RM/N; n2 = ((cc.nb[:, None]-cc.nb[None])**2).sum(2); qq = g0*np.sqrt(np.arange(1, n2.max()+1))
tau = -h*h*kz*kz/12; u = 2+12*tau+12*tau**2; lam = u/2+np.sqrt(u*u/4-1); lam = np.where(abs(lam) < 1, lam, 1/lam)
prop = cc.q2 < (Ec/C).real; S = np.diag(lam); Pi = np.eye(n, dtype=complex)[prop]
for i in range(N, -1, -1):
    b = sqrt(max(RM**2-(-RM+i*h)**2, 0))
    tab = -30/C*2*pi/(A*RM**4)*np.concatenate([[b**6/6], 8*b**3*jv(3, qq*b)/qq**3])
    T = np.diag(tau)+h*h/12*tab[n2]; S = np.linalg.inv(2*np.eye(n)+12*T+12*T@T-S)
    if i: Pi = Pi@S
A0 = np.eye(n)[0]*(1-tau[0]); B0 = solve(np.eye(n)-S*lam, (S/lam-np.eye(n))@A0); f = np.exp(1j*kz*RM)
e3 = max(abs(B0/(1-tau)-f*M[n:, 0]*f[0])[prop].max(),
         abs(Pi@(A0+B0)/(1-tau[prop])-(f*(M[:n, 0]+np.eye(n)[0])*f[0])[prop]).max()); assert e3 < 1e-4
print(f"layer matrix vs Numerov ({n} beams): {e3:.1e}, |r00| = {abs(B0[0]/(1-tau[0])):.4f}")
# t-matrices of the model atom
circ = 80+4j+2*np.exp(2j*pi*np.arange(24)/24); dl = 0.002
Ea, Eb = np.linspace(40, 120, 41), np.linspace(40, 120, 65)
El = np.concatenate([[80+4j, 80, 80+dl, 80-dl, 80+1j*dl, 130+4j], circ, Ea+V0+4j, Eb+V0+2j])
tl = tmat(Vat(Z), El)
# four layers: doubling against real-space angular-momentum giant matrix
big = Layer(kob, 6, 34); s = big.slab(El[0], tl[0]); s = combine(s, s)[0]; s = combine(s, s)[0]
k2 = El[0]/C; out, inc = big.waves(k2); nL = 49; tt = np.tile(tl[0][big.l2[:nL]], 4)
Gs = {j: (big.Gt@direct(k2, kob, j*a3, 12, 110)).reshape(nL, nL) for j in range(-3, 4)}
GG = np.block([[Gs[i-j] for j in range(4)] for i in range(4)])
bb = solve(np.eye(4*nL)-tt[:, None]*GG, tt*np.concatenate([inc[:, 0]*np.exp(1j*j*big.Kp[0]@a3) for j in range(4)]))
Rg = sum(out[big.n:]@bb[j*nL:(j+1)*nL]*np.exp(-1j*j*big.Km@a3) for j in range(4))
Rg = Rg*np.exp(-.5j*big.Km@a3)*np.exp(.5j*big.Kp[0]@a3)
e4 = abs(Rg-s[1][:, 0])[big.q2 < k2.real].max(); assert e4 < 1e-4
print(f"4 layers, doubling vs giant matrix: {e4:.1e}, |R00| = {abs(Rg[0]):.4f}")
# flux conservation and non-convergence at Vi=0
ob = Layer(kob, 6, 13); s0 = ob.slab(El[1], tl[1]); kz0 = ob.kz.copy(); prop = ob.q2 < 80/C; s = s0; fl = []; i0 = []
for j in range(9):
    fl.append(abs((kz0.real*(abs(s[0][:, 0])**2+abs(s[1][:, 0])**2)).sum()/kz0[0].real-1))
    s, inc = combine(s, s); i0.append(np.linalg.norm(inc[np.ix_(prop, prop)]))
assert max(fl[:4]) < 1e-7 and min(i0[6:]) > 1e-2
print(f"Vi=0, k_par={kob} 1/A: flux defect (1..8 layers) {max(fl[:4]):.1e}")
print(f"Vi=0 increments N=64,128,256: {i0[6]:.3f} {i0[7]:.3f} {i0[8]:.3f}")
# Bloch modes: group-velocity law and flux direction
w0, v0 = bloch(s0); wp, wm, wi = [bloch(ob.slab(El[j], tl[j]))[0] for j in (2, 3, 4)]
un = np.where(abs(abs(w0)-1) < 1e-6)[0]; assert len(un) > 0; e5 = 0
for j in un:
    near = lambda w: w[np.argmin(abs(w-w0[j]))]
    dphi = np.angle(near(wp)/near(wm))/(2*dl); e5 = max(e5, abs(-np.log(abs(near(wi)))/(dl*dphi)-1))
    ap, am = v0[:ob.n, j], v0[ob.n:, j]
    assert np.imag(np.conj(ap+am)*1j*kz0*(ap-am)).sum()*dphi > 0
assert e5 < 2e-2
print(f"propagating Bloch modes at Vi=0: {len(un)}, -ln|lam| = Vi d/(hbar v) within {e5:.1e}")
s4 = ob.slab(El[0], tl[0]); _, _, al, be, _, Zq = ordqz(*pencil(s4), sort='iuc', output='complex')
ins = abs(al) < abs(be); assert ins.sum() == ob.n; lmx = abs(al[ins]/be[ins]).max()
e6 = abs(Zq[ob.n:, :ob.n]@np.linalg.inv(Zq[:ob.n, :ob.n])-semi(s4, 1e-6)).max(); assert e6 < 1e-7 and lmx < 0.99
s = s4; i4 = []
for j in range(9): s, inc = combine(s, s); i4.append(np.linalg.norm(inc))
slope = np.log(i4[8]/i4[7])/128; assert abs(slope/(2*np.log(lmx))-1) < 0.03
print(f"Vi=4: doubling vs Bloch subspace {e6:.1e}; |lam_max| = {lmx:.4f}")
print(f"Vi=4 increments N=4,8,16,32: {i4[2]:.1e} {i4[3]:.1e} {i4[4]:.1e} {i4[5]:.1e}")
print(f"log-rate per layer {slope:.4f}, 2 ln|lam_max| = {2*np.log(lmx):.4f}")
# analyticity: mean of R00 on a circle in the upper half-plane
an = Layer((0, 0), 5, 10); Rc = semi(an.slab(El[0], tl[0]), 1e-5)[0, 0]
e7 = abs(np.mean([semi(an.slab(El[6+j], tl[6+j]), 1e-5)[0, 0] for j in range(24)])-Rc); assert e7 < 1e-5
print(f"mean-value test, centre 80+4i eV, radius 2 eV: {e7:.1e}, |R00| = {abs(Rc):.4f}")
dar = lambda y: y-np.sqrt(y-1+0j)*np.sqrt(y+1+0j)
th = (np.arange(200000)+.5)/200000*pi-pi/2; e8 = abs(dar(0.7+0.5*np.tan(th)).mean()-dar(0.7+0.5j)); assert e8 < 1e-5
print(f"Lorentzian convolution of two-beam amplitude: error {e8:.1e}")
# kinematic widths from the full code, Z=5e-4, third-order (00) Bragg peak
kB = 3*pi/d; cases = []
for vi, thd in ((4.0, 0), (2.0, 30)):
    c2 = np.cos(np.radians(thd))**2; x = vi*d/(2*C*kB); wd = 2*vi/c2*np.arcsin(np.sinh(x))/x
    cases.append((vi, thd, x, wd, (C*kB*kB-V0)/c2+wd*np.linspace(-1.25, 1.25, 41)))
tw = tmat(Vat(5e-4), np.concatenate([c[4]+V0+1j*c[0] for c in cases]), 3)
for ic, (vi, thd, x, wd, E) in enumerate(cases):
    I = []
    for j, e in enumerate(E):
        s = Layer((sqrt(e/C)*np.sin(np.radians(thd)), 0), 3, 8).slab(e+V0+1j*vi, tw[41*ic+j])
        I.append(abs(semi(s)[0, 0]/s[1][0, 0])**2)
    pk = peaks(E, I)[0]; assert abs(pk[2]/wd-1) < 5e-3
    print(f"weak, Vi={vi:g} eV, theta={thd}: E={pk[1]:.2f} eV, x={x:.4f}, FWHM {pk[2]:.3f}, formula {wd:.3f} eV")
# two-beam regime, Z=0.01, first-order Bragg gap
Vw = Vat(0.01); Uf = lambda q: 4*pi/(A*d)*quad(lambda r: Vw(r)*r*r*np.sinc(q*r/pi), 0, RM)[0]
U = abs(Uf(2*pi/d)); EB = C*(pi/d)**2+Uf(0); tb = Layer((0, 0), 3, 5); cases = []
print(f"two-beam: Z=0.01, |U_G| = {U*1e3:.3f} meV, E_B (inside) = {EB:.4f} eV")
for v in (0.5, 2.0):
    r0 = sqrt(1+v*v)-v; p = r0/sqrt(2); wd = U*(p+1/p)*sqrt(1-4*v*v/(1/p-p)**2)
    cases.append((v, r0, wd, EB+wd*np.linspace(-1.1, 1.1, 45)))
tw = tmat(Vw, np.concatenate([c[3]+1j*c[0]*U for c in cases]), 3)
for ic, (v, r0, wd, E) in enumerate(cases):
    pk = peaks(E, [abs(semi(tb.slab(e+1j*v*U, tw[45*ic+j]))[0, 0])**2 for j, e in enumerate(E)])[0]
    assert abs(pk[2]/wd-1) < 0.02 and abs(pk[0]/r0**2-1) < 0.03
    print(f" Vi/U={v}: peak {pk[0]:.4f} vs {r0**2:.4f}; FWHM/U {pk[2]/U:.3f} vs {wd/U:.3f}; 2Vi/U {2*v:g}")
xx = np.linspace(-3, 3, 121); wdp = peaks(xx, 1/(xx*xx+1)**2)[0][2]; assert abs(wdp-2*sqrt(sqrt(2)-1)) < 3e-3
print(f"double pole FWHM/Vi = {wdp:.3f}")
# worked example, normal incidence
def inten(L, R, E):
    ix = [np.where((L.nb == g).all(1))[0][0] for g in ((0, 0), (1, 0), (1, 1))]
    I = L.kz.real/L.kz[0].real*abs(R[:, 0])**2*(L.q2 < E/C); return I[ix], I.sum()
k = np.sqrt(El[0]/C)
print(f"example: E = {EX:g} eV, lmax = {nrm.lm}, beams = {nrm.n}, kappa = {k.real:.4f}+{k.imag:.4f}i 1/A")
dlt = np.angle(1+2*tl[1][:8])/2 % pi
print("delta_0..3 (Vi=0, rad, mod pi): "+" ".join(f"{x:.4f}" for x in dlt[:4]))
print("delta_4..7 (Vi=0, rad, mod pi): "+" ".join(f"{x:.4f}" for x in dlt[4:]))
print(f"t_0 (Vi=4) = {tl[0][0]:.4f}, t_1 = {tl[0][1]:.4f}")
print(f"D_00 = {nrm.kambe(El[0]/C)[0]:.5f}")
s = nrm.slab(El[0], tl[0]); w = abs(bloch(s)[0]); lx = w[w < 1].max(); th_ = []
for j in range(7): th_.append(abs(s[1][0, 0])**2); s = combine(s, s)[0]
print("I00, N=1,2,4,8: "+" ".join(f"{x:.6f}" for x in th_[:4]))
print("I00, N=16,32,64: "+" ".join(f"{x:.6f}" for x in th_[4:]))
I, tot = inten(nrm, s[1], EX)
print(f"I00 = {I[0]:.5f}, I10 = {I[1]:.5f}, I11 = {I[2]:.5f}, total elastic = {tot:.5f}")
print(f"|lam_max| = {lx:.4f}, -ln = {-np.log(lx):.4f}, free Im(k) d = {k.imag*d:.4f}")
print(f"intensity 1/e depth: slowest Bloch mode {d/(-2*np.log(lx)):.3f} A, free {1/(2*k.imag):.3f} A")
fine = Layer((0, 0), 8, 36); Rf = semi(fine.slab(El[5], tl[5])); If = inten(fine, Rf, 120)[0]
Rn = semi(nrm.slab(El[5], tl[5])); In = inten(nrm, Rn, 120)[0]; e9 = abs(If-In).max(); assert e9 < 1e-3
print(f"120 eV: I00 = {In[0]:.5f}; change with lmax 8, {fine.n} beams: {e9:.1e}")
print(f"kinematic (00) Bragg energy n=3 (vacuum) = {C*kB*kB-V0:.2f} eV")
for vi, E, o in ((4, Ea, 30), (2, Eb, 71)):
    I = []
    for j, e in enumerate(E):
        R = semi(nrm.slab(El[o+j], tl[o+j]), 1e-2); I.append(inten(nrm, R, e)[0])
    I = np.array(I); assert I.max() < 1
    for b, nm in ((0, '00'), (1, '10')):
        for y, e, wd in peaks(E, I[:, b])[:2]:
            print(f"Vi={vi} eV ({nm}) peak: E = {e:.1f} eV, I = {y:.4f}, FWHM = {wd:.2f} eV = {wd/(2*vi):.2f} x 2Vi")
print("done: every assertion held")
```

Output:

```
hbar^2/2m = 3.80998 eV A^2, e^2 = 14.39965 eV A
Z = 10, R = 1.25 A, a = 2.5 A, d = 1.7678 A, V0 = 10 eV, Vi = 4 eV
square-well t_l, max error = 1.7e-07
Kambe vs direct sum, l<=16, Ein = 80+10i eV: 3.5e-13
direct D00 error ratio 120A/60A: Vi=0 0.75, Vi=4 8.04e-04, exp(-60 Im k) 1.04e-03
layer matrix vs Numerov (95 beams): 1.4e-07, |r00| = 0.0028
4 layers, doubling vs giant matrix: 5.6e-08, |R00| = 0.1431
Vi=0, k_par=(0.4, 0.9) 1/A: flux defect (1..8 layers) 1.0e-15
Vi=0 increments N=64,128,256: 0.628 0.892 0.786
propagating Bloch modes at Vi=0: 6, -ln|lam| = Vi d/(hbar v) within 5.1e-06
Vi=4: doubling vs Bloch subspace 1.1e-15; |lam_max| = 0.7095
Vi=4 increments N=4,8,16,32: 3.0e-02 1.6e-03 4.8e-06 6.1e-11
log-rate per layer -0.6863, 2 ln|lam_max| = -0.6863
mean-value test, centre 80+4i eV, radius 2 eV: 2.1e-12, |R00| = 0.2349
Lorentzian convolution of two-beam amplitude: error 9.9e-09
weak, Vi=4 eV, theta=0: E=98.32 eV, x=0.1741, FWHM 8.085, formula 8.082 eV
weak, Vi=2 eV, theta=30: E=131.07 eV, x=0.0870, FWHM 5.349, formula 5.347 eV
two-beam: Z=0.01, |U_G| = 11.301 meV, E_B (inside) = 12.0116 eV
 Vi/U=0.5: peak 0.3846 vs 0.3820; FWHM/U 2.309 vs 2.293; 2Vi/U 1
 Vi/U=2.0: peak 0.0565 vs 0.0557; FWHM/U 4.484 vs 4.475; 2Vi/U 4
double pole FWHM/Vi = 1.288
example: E = 70 eV, lmax = 7, beams = 49, kappa = 4.5837+0.1145i 1/A
delta_0..3 (Vi=0, rad, mod pi): 2.2943 0.6705 2.1638 0.6714
delta_4..7 (Vi=0, rad, mod pi): 0.1181 0.0189 0.0026 0.0003
t_0 (Vi=4) = -0.5685-0.5411j, t_1 = -0.3781+0.5172j
D_00 = -0.09046+0.00600j
I00, N=1,2,4,8: 0.077208 0.029984 0.059923 0.054173
I00, N=16,32,64: 0.054233 0.054237 0.054237
I00 = 0.05424, I10 = 0.03436, I11 = 0.00269, total elastic = 0.20242
|lam_max| = 0.7340, -ln = 0.3093, free Im(k) d = 0.2024
intensity 1/e depth: slowest Bloch mode 2.858 A, free 4.366 A
120 eV: I00 = 0.00154; change with lmax 8, 113 beams: 4.6e-05
kinematic (00) Bragg energy n=3 (vacuum) = 98.30 eV
Vi=4 eV (00) peak: E = 99.0 eV, I = 0.1424, FWHM = 14.89 eV = 1.86 x 2Vi
Vi=4 eV (10) peak: E = 78.8 eV, I = 0.0534, FWHM = 26.61 eV = 3.33 x 2Vi
Vi=2 eV (00) peak: E = 53.6 eV, I = 0.3149, FWHM = 7.87 eV = 1.97 x 2Vi
Vi=2 eV (00) peak: E = 100.6 eV, I = 0.2597, FWHM = 14.95 eV = 3.74 x 2Vi
Vi=2 eV (10) peak: E = 79.2 eV, I = 0.0958, FWHM = 10.82 eV = 2.71 x 2Vi
Vi=2 eV (10) peak: E = 47.0 eV, I = 0.0280, FWHM = 9.57 eV = 2.39 x 2Vi
done: every assertion held
```
